# Resistive charging loss and stored energy in a voltage-dependent capacitor

## What dimensions fix, and what they leave open

Take a capacitor whose differential capacitance falls as the inverse square root of its voltage,

$$C(v)=\frac{dQ}{dv}=k\,v^{-1/2}.$$

It starts empty, and at $t=0$ it is connected through a resistor $R$ to a source of constant voltage $V$. How much heat $H$ has the resistor released when the current has died away, and how does it compare with the energy $E$ then stored?

The data are $k$, $V$ and $R$. Their units are coulomb per square-root volt, volt, and volt second per coulomb. Only $R$ contains the second. An energy, in coulomb volts, does not, so $R$ cannot appear in either answer. The one combination of $k$ and $V$ that is an energy is $kV^{3/2}$. Hence

$$H=\alpha\,kV^{3/2},\qquad E=\beta\,kV^{3/2},$$

and $H/E=\alpha/\beta$ is a pure number, the same for every $k$, $V$ and $R$.

For a constant capacitance the same reasoning gives multiples of $CV^2$, and both multiples are $1/2$. It is tempting to carry the resulting rule, "the resistor burns as much as the capacitor stores", over to any capacitor. Dimensional analysis does not support this, since it says nothing about the value of $\alpha/\beta$. For the inverse-square-root law that value is 2.

## The counter-example: a depletion layer

This capacitance law belongs to a reverse-biased junction with one heavily doped side and a uniformly doped other side. Let the lightly doped side have donor density $N$, permittivity $\varepsilon$ and area $A$, and let it be emptied of electrons to a depth $W$. For the moment the built-in voltage is neglected, so that $W=0$ at $v=0$.

Measure $x$ from the edge of the depleted region towards the junction. Gauss's law gives the field magnitude $F(x)=eNx/\varepsilon$, where $e$ is the elementary charge. The voltage and the charge are

$$v=\int_0^W F\,dx=\frac{eNW^2}{2\varepsilon},\qquad Q=eNAW.$$

Dividing $dQ=eNA\,dW$ by $dv=(eNW/\varepsilon)\,dW$ and then eliminating $W$,

$$C=\frac{\varepsilon A}{W}=A\sqrt{\frac{e\varepsilon N}{2v}},\qquad k=A\sqrt{\frac{e\varepsilon N}{2}}.$$

The capacitance falls because the layer widens. It diverges at $v=0$, but the charge stays finite:

$$Q(v)=\int_0^v k\,u^{-1/2}du=2k\sqrt v=2\,C(v)\,v.$$

The stored energy can be found from the field itself:

$$E=\frac{\varepsilon A}{2}\int_0^W F^2dx=\frac{e^2N^2AW^3}{6\varepsilon}=\frac{1}{3}\,(eNAW)\,\frac{eNW^2}{2\varepsilon}=\frac{QV}{3},$$

with $Q$ now the final charge, written $Q_f$ below. A linear capacitor would store $QV/2$.

Next, the heat, directly from the current. Since $Q\propto\sqrt v$, the capacitor voltage is $v=V(Q/Q_f)^2$, and the circuit equation is

$$R\frac{dQ}{dt}=V-V\left(\frac{Q}{Q_f}\right)^2.$$

Put $y=Q/Q_f$ and $\tau=RQ_f/V=2RC(V)$. Then

$$\tau\frac{dy}{dt}=1-y^2,\qquad y(0)=0\quad\Rightarrow\quad y=\tanh\frac{t}{\tau}.$$

The current is $I=(Q_f/\tau)(1-y^2)$. In the heat integral, one factor $1-y^2$ is used to change the variable, $(1-y^2)\,dt=\tau\,dy$:

$$H=\int_0^\infty RI^2dt=\frac{RQ_f^2}{\tau}\int_0^1(1-y^2)\,dy=\frac{2}{3}\,VQ_f.$$

The last step uses $RQ_f/\tau=V$, and this is where $R$ cancels. A larger resistor lowers the current and lengthens the charging in compensating proportion. With $Q_f=2C(V)V$,

$$H=\tfrac43\,C(V)V^2,\qquad E=\tfrac23\,C(V)V^2,\qquad \frac HE=2 .$$

The source delivers $VQ_f$. One third is stored and two thirds become heat.

## Numbers for a silicon carbide diode

Consider a 4H-SiC p-n diode of the 1200 V class, charged to 800 V through 50 ohm. The rough typical values are $N=8\times10^{15}$ cm$^{-3}$, $A=0.1$ cm$^2$ and relative permittivity 10. The results below treat these inputs as exact, so that small differences can be compared. As predictions for a particular diode they are only rough. The depletion width at 800 V is 10.5 µm. From these,

$$Q_f=eNAW\approx135\ \text{nC},\qquad C(V)=\frac{Q_f}{2V}\approx84\ \text{pF}.$$

The source supplies $VQ_f=107.8$ µJ. Of this, $107.8/3=35.9$ µJ is stored and $71.9$ µJ is heat.

The time scale is $\tau=50\times134.8/800=8.4$ ns. The voltage reaches 99% of its final value when $\tanh^2(t/\tau)=0.99$, that is at $t=2.99\,\tau=25$ ns.

Someone who reads the capacitance at 800 V and uses $\tfrac12C(V)V^2$ obtains 27.0 µJ. This is too small twice over. It misses the larger capacitance at low voltage, so the stored energy is $4/3$ times as large. It then equates heat with stored energy, which costs another factor 2. The heat is $8/3$ of the estimate.

Two equivalent constant capacitances avoid the confusion, provided they are kept apart. One holds the same charge at $V$, the other the same energy:

$$C_Q=\frac{Q_f}{V}=2C(V)=168\ \text{pF},\qquad C_E=\frac{2E}{V^2}=\tfrac43C(V)=112\ \text{pF}.$$

The source energy is $C_QV^2$ and the stored energy $\tfrac12C_EV^2$, so

$$H=V^2\left(C_Q-\tfrac12C_E\right).$$

Neither $\tfrac12C_QV^2$ nor $\tfrac12C_EV^2$ is the charging heat. The two capacitances coincide for a linear capacitor, and the formula then returns $\tfrac12CV^2$.

## The general statement and its proof

**Statement.** Let $Q(v)$ be a single-valued function with $Q(0)=0$, without leakage. Let the capacitor start empty and be charged to $V$ from a source that has the constant voltage $V$ throughout, until the current has ceased. Then

$$E=\int_0^V v\,C(v)\,dv,\qquad H=\int_0^V Q(v)\,dv .$$

The ratio $H/E$ has the same value $r$ for every final voltage if and only if $Q\propto v^{1/r}$.

**Proof of the energies.** Allow an inductance $L$ in series with any dissipative element, whose voltage drop is $u$. Kirchhoff's law reads $V=u+L\,dI/dt+v$. Multiply by $I=dQ/dt$ and integrate over the whole charging:

$$VQ(V)=\int uI\,dt+\Big[\tfrac12LI^2\Big]_{\text{start}}^{\text{end}}+\int_0^{Q(V)}v\,dQ .$$

The bracket vanishes because the current is zero at both ends. The first integral is $H$ and the last is $E$, so $H=VQ(V)-E$. Integration by parts gives

$$\int_0^V v\frac{dQ}{dv}dv=VQ(V)-\int_0^VQ\,dv,$$

which leaves $H=\int_0^VQ\,dv$. The only property required of the dissipative element is that it lets the charging end at $v=V$, as a resistor does. A rectifier in series with an inductance, or an element with a threshold voltage, can stop the current at another capacitor voltage, and these formulas for $H$ and $E$ then do not apply as they stand.

In a plot of $Q$ against $v$, the source energy is the rectangle with sides $V$ and $Q(V)$. The curve cuts it in two. The area below the curve, called the co-energy, equals the heat, and the area between the curve and the charge axis is the stored energy. A straight line halves the rectangle.

**Proof of the ratio.** If $H=rE$ for every $V$, then $VQ=(1+r)E$ for every $V$. Differentiate with respect to $V$, using $dE/dV=VC$:

$$Q+VC=(1+r)VC\quad\Rightarrow\quad \frac{dQ}{dV}=\frac{1}{r}\frac{Q}{V}\quad\Rightarrow\quad Q\propto V^{1/r}.$$

Conversely, for $Q=bv^{1/r}$ the heat is

$$H=\frac{bV^{1+1/r}}{1+1/r}=\frac{r}{1+r}\,VQ(V),$$

so that $E=VQ(V)/(1+r)$ and $H/E=r$. $\square$

Thus the familiar equality, required at every voltage, singles out the constant capacitance. For $C\propto v^{-m}$ the charge varies as $v^{1-m}$, and

$$\frac HE=\frac1{1-m},\qquad m<1 .$$

The condition $m<1$ keeps the charge finite. The inverse-square-root law gives 2 and $m=1/3$ gives $3/2$. A capacitance growing in proportion to $v$, $m=-1$, gives $1/2$, so the heat can also be less than the stored energy. Integrating the circuit equation in time for these cases reproduces the ratios, as the numerical output shows.

The direction of the inequality does not need a power law. If $C$ decreases with $v$, its average over $[0,v]$ exceeds its average over $[0,V]$ for $0<v<V$, so $Q(v)/v>Q(V)/V$. Integrating $Q(v)>vQ(V)/V$ gives $H>\tfrac12VQ(V)$, hence $H>E$. The physical reason is that such a capacitor takes up much of its charge at low voltage. That charge has left the source at full voltage $V$, and most of its energy is lost on the way.

Two cases put the independence from the circuit to the test. A conductor whose current saturates, following a hyperbolic tangent of its voltage drop, gives a ratio of 2.0000. So does a series inductance $L=10R\tau$, although the capacitor voltage then swings up to $2.30\,V$ before it settles. For $V=800$ V that factor means 1840 V. The 12 µm layer assumed below for the diode is fully depleted at about 1040 V, and the ideal law fails beyond that, so this case concerns the ideal capacitor.

## Where the factor two ends

**A capacitor that is not empty.** Let charging begin at $V_0=a^2V$, with the inverse-square-root law. The source supplies $V\cdot2k\sqrt V(1-a)$, and the stored energy rises by $\tfrac23kV^{3/2}(1-a^3)$. Since $1-a^3=(1-a)(1+a+a^2)$,

$$\frac{H}{\Delta E}=\frac{3}{1+a+a^2}-1 .$$

For $a=0$ this is 2. Starting from a quarter of the final voltage, $a=1/2$, it is 0.71. As $a\to1$ it tends to zero, because every charge then crosses only a small voltage drop. Precharge spoils the linear rule as well. For constant $C$,

$$\frac{H}{\Delta E}=\frac{CV(V-V_0)}{\tfrac12C(V^2-V_0^2)}-1=\frac{V-V_0}{V+V_0}.$$

**A source that rises gradually.** If the source voltage climbs linearly from zero to $V$ in a time $T\tau$, the heat is no longer fixed by the end points. With $R$ and the capacitor unchanged, $H/E$ is 1.52 for $T=1$, 0.35 for $T=10$ and 0.046 for $T=100$.

The slow limit can be understood as follows. Write $\theta=t/\tau$. Once the capacitor follows the source, $y\approx\sqrt{\theta/T}$ and $(dy/d\theta)^2\approx1/(4T\theta)$. At the start it lags, with $y\approx\theta^2/2T$, until $y^2$ becomes comparable with $\theta/T$, which happens at $\theta\sim T^{1/3}$. Integrating from there to $T$, and dividing by the stored energy $VQ_f/3$, gives

$$\frac HE\approx\frac{3}{4T}\left(\tfrac23\ln T+c\right),$$

where $c$ collects the contribution of the start. The values at $T=10$ and $T=100$ both give $c\approx3.1$. The heat therefore falls slightly more slowly than $1/T$.

**Discharge.** When the charged capacitor is connected to the resistor alone, $\tau\,dy/dt=-y^2$, so $y=1/(1+t/\tau)$. The power is $vI=(VQ_f/\tau)\,y^4$, and

$$H_{\text{dis}}=VQ_f\int_0^\infty\frac{d\theta}{(1+\theta)^4}=\frac{VQ_f}{3}=E .$$

All stored energy becomes heat, as it must. A full cycle of charging and discharging costs $VQ_f=3E$, of which two thirds arise during charging. At 100 kHz the ideal law gives 10.8 W in the external path for the diode's numbers; the built-in voltage treated below lowers this to about 10.1 W. The same stored energy in a linear capacitor would cost $2E$ per cycle.

## The built-in voltage

A real p-n junction has a depletion layer even at zero applied voltage. With built-in voltage $V_b$,

$$C(v)=\frac{C_0}{\sqrt{1+v/V_b}},\qquad C_0=\frac{k}{\sqrt{V_b}} .$$

Use $\sigma=\sqrt{1+v/V_b}$ as variable, with final value $s=\sqrt{1+V/V_b}$. Then $v=V_b(\sigma^2-1)$ and $dv=2V_b\sigma\,d\sigma$. The charge moved since $v=0$ is $Q=2C_0V_b(\sigma-1)$, so $dQ=2C_0V_b\,d\sigma$. The two areas are

$$H=\int Q\,dv=4C_0V_b^2\int_1^s(\sigma^2-\sigma)\,d\sigma=\tfrac23C_0V_b^2\,(2s^3-3s^2+1),$$

$$E=\int v\,dQ=2C_0V_b^2\int_1^s(\sigma^2-1)\,d\sigma=\tfrac23C_0V_b^2\,(s^3-3s+2).$$

Both polynomials contain $(s-1)^2$: the first is $(s-1)^2(2s+1)$, the second $(s-1)^2(s+2)$. Therefore

$$\frac HE=\frac{2s+1}{s+2}=2-\frac{3}{s+2}.$$

For $V\ll V_b$, $s\to1$ and the ratio is 1, because the capacitance hardly changes. For $V\gg V_b$ it approaches 2, but slowly, with a deficit of about $3\sqrt{V_b/V}$.

With $V_b=3.0$ V, a rough value at 300 K, the 800 V bus gives $s=16.4$ and a ratio of 1.84. The stored energy barely moves, falling by about 0.2 µJ from 35.9 µJ, while the heat drops from 71.9 to 65.7 µJ. The built-in voltage removes charge, about $2k\sqrt{V_b}$, that the ideal law would have taken up near zero voltage. That charge would have stored almost nothing but would have cost $V$ per coulomb at the source.

The word "stored" needs care here. It means the electrical work recoverable at the terminals. The voltage across the layer is $v+V_b$, so the field energy rises by

$$\int(v+V_b)\,dQ=E+V_bQ ,$$

numerically $35.75+0.38=36.13$ µJ. The extra 0.38 µJ does not come from the source. It is balanced by the chemical free energy of the carriers, which is what holds the built-in voltage in equilibrium.

## The model beside a real diode

The doping, thickness and area are rough values for this voltage class. The 50 ohm resistor sets the time scale and leaves the total heat unchanged. Among the effects sized here, those that change the shape of $Q(v)$ matter most. A constant parallel capacitance of 10 pF adds $\tfrac12C_pV^2=3.2$ µJ to both heat and stored energy, and by itself lowers the ratio from 2 to 1.92. Together with the built-in voltage it gives 1.77. Heating the junction to 450 K, represented by $V_b=2.75$ V with all else fixed, changes 1.837 only to 1.843.

Other effects are small at this operating point:

- The depleted region, 10.5 µm wide, still fits into the assumed 12 µm layer. Beyond full depletion the capacitance would flatten and the inverse-square-root law would fail.
- The peak field is 1.5 MV/cm, against a rough critical field of 2.4 MV/cm. The corresponding plane-junction breakdown estimate is about 1.8 kV. It leaves out field crowding at the device edge.
- Band-to-band tunnelling, for a gap of 3.2 eV and a tunnelling mass of 0.3 electron masses, carries an exponential factor of about $e^{-140}$ for a triangular barrier and about $e^{-83}$ for a two-band dispersion in the gap. It is negligible in either model.
- The depletion edge moves at no more than about $1.3\times10^5$ cm/s, under 1% of the saturation velocity, so the carriers can follow.
- At 300 K the undepleted layer contributes at most about 10 milliohm. Nearly all the heat appears in the external resistor.

A device with non-uniform doping, or a transistor whose output capacitance has steps, needs its own $Q(v)$ curve. The area formulas still apply if the curve is single-valued. If charging and discharging follow different curves, the enclosed area is the part of the cycle's loss that arises inside the device, and an energy defined by one curve is no longer fully recoverable.

## Computed values

```
Heat/stored from time integration, C ~ v^-m:
  m = 0.000: 1.0000
  m = 0.333: 1.5000
  m = 0.500: 2.0000
  m = -1.000: 0.5000
m=1/2: heat/(V Q) = 0.6667, stored/(V Q) = 0.3333
Saturating conductor: heat/stored = 2.0000
Ringing, L/(R tau) = 10: peak v/V = 2.30, ratio = 2.0000
Precharged to V/4: heat/added energy = 0.7143
Source ramp lasting 1 tau: heat/stored = 1.5231
Source ramp lasting 10 tau: heat/stored = 0.3455
Source ramp lasting 100 tau: heat/stored = 0.0464
Discharge heat/stored = 1.0000
Inputs: V = 800 V, N = 8.0e+15 cm^-3, A = 0.1 cm2
  layer = 12 um, eps_r = 10.0, R = 50 ohm
Ideal inverse-square-root law:
  depletion width = 10.51 um
  C(V) = 84.2 pF
  charge-equivalent C = 168.4 pF
  energy-equivalent C = 112.3 pF
  charge = 134.8 nC
  source energy = 107.8 uJ
  stored energy = 35.9 uJ
  heat = 71.9 uJ
  naive C(V)V^2/2 = 27.0 uJ
  tau = 8.42 ns, time to 99% of V = 25.2 ns
  initial current = 16.0 A
  full-cycle heat at 100 kHz = 10.78 W
With neglected capacitance effects:
  Vbi 3.0 V (300 K): heat 65.65 uJ, stored 35.75 uJ, ratio 1.837
  Vbi 2.75 V (450 K): heat 65.90 uJ, stored 35.76 uJ, ratio 1.843
  Vbi 3.0 V and 10 pF: heat 68.85 uJ, stored 38.95 uJ, ratio 1.768
  10 pF alone: ratio 1.918
  s at 300 K = 16.36
  field-energy rise = 36.13 uJ, of which Vbi*dQ = 0.38 uJ
Other limits (rough material inputs):
  width with Vbi = 10.53 um
  peak field = 1.52 MV/cm, critical field = 2.4 MV/cm
  plane-junction breakdown estimate = 1838 V
  tunnelling: gap 3.2 eV, mass 0.3 m0, exponent = -140
  depletion-edge speed = 1.25e+05 cm/s, saturation = 2e+07 cm/s
  undepleted layer at most 10.4 mohm (mobility 900 cm2/Vs)
```
